# Dead layers and mixing conductance from a two-thickness damping fit: a numerical check

```python
"""
Result under test: two films of nominal thickness t1, t2 with a dead layer d
have damping alpha = alpha0 + K/(t-d), K = gL*muB*g_eff/(4 pi M).
A line through alpha against 1/t, converted with the true M, gives
    g_naive/g_eff = t1*t2/((t1-d)*(t2-d)).
Symbols: M live-layer magnetization, gL Lande factor, g_eff effective mixing
conductance per area, alpha0 damping without pumping, A exchange stiffness.
The dampings are obtained from simulated field sweeps of a layered film in
which only the interface sublayer feels the pumping torque.
"""
import numpy as np
from scipy.constants import hbar, mu_0, pi, physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

muB = physical_constants["Bohr magneton"][0]
nm = 1e-9
M, gL, g_eff, alpha0 = 8.0e5, 2.1, 30e18, 0.007
A, sigma = 1.0e-11, 3.0e6
cell = 0.25 * nm
gamma = gL * muB / hbar
t1, t2, t3, d = 3 * nm, 6 * nm, 12 * nm, 0.5 * nm
freqs = np.array([8e9, 10e9, 12e9, 16e9])


def response(B, w, live):
    """In-plane dynamic magnetization of each sublayer, unit uniform drive.
    B is the static field in tesla and w = omega/gamma in tesla."""
    n = int(round(live / cell))
    assert abs(n * cell - live) < 1e-6 * nm
    lap = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    stiff = 2 * A / (M * cell**2) * lap
    damp = np.full(n, alpha0)
    # torque of the pumped spin current on the interface sublayer alone
    damp[0] += gamma * hbar * g_eff / (4 * pi * M * cell)
    loss = -1j * w * np.diag(damp)
    eye = np.eye(n)
    matrix = np.block([
        [-1j * w * eye, B * eye + stiff + loss],
        [(B + mu_0 * M) * eye + stiff + loss, 1j * w * eye]])
    drive = np.concatenate([np.ones(n), np.zeros(n)])
    return np.linalg.solve(matrix, drive)[n:]


def sweep(f, live):
    """Resonance field and full width at half maximum, both in tesla."""
    w = 2 * pi * f / gamma
    kittel = -mu_0 * M / 2 + np.sqrt((mu_0 * M / 2)**2 + w**2)
    low, high = kittel - 0.1 * w, kittel + 0.1 * w

    def absorption(B):
        return response(B, w, live).mean().imag

    peak = minimize_scalar(lambda B: -absorption(B), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-8})
    half = -peak.fun / 2
    left = brentq(lambda B: absorption(B) - half, low, peak.x)
    right = brentq(lambda B: absorption(B) - half, peak.x, high)
    return peak.x, right - left


def measured_damping(live):
    widths = [sweep(f, live)[1] for f in freqs]
    return np.polyfit(2 * 2 * pi * freqs / gamma, widths, 1)[0]


def line(x, y):
    slope, intercept = np.polyfit(x, y, 1)
    return slope, intercept


def close(a, b, rel=1e-3):
    return abs(a - b) <= rel * abs(b)


# Damping of the layered films against the uniform-precession law
K = gL * muB * g_eff / (4 * pi * M)
t = np.array([t1, t2])
L = t - d
alpha = np.array([measured_damping(x) for x in L])
for a_sim, live in zip(alpha, L):
    assert close(a_sim, alpha0 + K / live)

# Naive fit of the simulated measurements
to_g = 4 * pi * M / (gL * muB)
slope, intercept = line(1 / t, alpha)
g_naive = slope * to_g
ratio = t1 * t2 / ((t1 - d) * (t2 - d))
assert close(g_naive / g_eff, ratio)
assert abs(g_naive / g_eff - 1.31) < 0.005
intercept_formula = alpha0 - K * d / (L[0] * L[1])
assert abs(intercept - intercept_formula) < 2e-5

# Another pair of films and another dead layer
u, du = np.array([4 * nm, 10 * nm]), 1 * nm
alpha_u = np.array([measured_damping(x - du) for x in u])
ratio_u = line(1 / u, alpha_u)[0] * to_g / g_eff
assert close(ratio_u, u[0] * u[1] / ((u[0] - du) * (u[1] - du)))

# Cure: use live thickness
slope_live, intercept_live = line(1 / L, alpha)
g_live = slope_live * to_g
assert close(g_live, g_eff) and abs(intercept_live - alpha0) < 2e-5

# Magnetization taken as moment over nominal volume
M_app = M * L / t
g_each = line(1 / (M_app * t), alpha)[0] * 4 * pi / (gL * muB)
g_thick = slope * 4 * pi * M_app[1] / (gL * muB)
g_thin = slope * 4 * pi * M_app[0] / (gL * muB)
assert close(g_each, g_eff)
assert close(g_thick / g_eff, t1 / L[0])
assert close(g_thin / g_eff, t2 / L[1])

# A third film exposes the fault
alpha3 = measured_damping(t3 - d)
alpha3_naive = intercept + slope / t3
alpha3_live = intercept_live + slope_live / (t3 - d)
assert close(alpha3_live, alpha3)
assert alpha3 - alpha3_naive > 0.03 * alpha3

# Sizes of neglected effects
f0 = 10e9
w0 = 2 * pi * f0 / gamma
fields, widths = zip(*[sweep(f0, x) for x in L])
for width, a_sim in zip(widths, alpha):
    assert close(width, 2 * a_sim * w0)
profile = response(fields[1], w0, L[1])
nonuniform = np.max(abs(profile - profile.mean())) / abs(profile.mean())
assert nonuniform < 0.05

# Joule loss per area for unit rate of the in-plane magnetization direction
joule = 2 * quad(lambda s: sigma * (mu_0 * M * s * L[1] / 2)**2 * L[1] / 2,
                 0, 1)[0]
alpha_eddy = joule * gamma / (M * L[1])
assert close(alpha_eddy, gamma * mu_0**2 * M * sigma * L[1]**2 / 12)


def naive_ratio(dampings):
    return line(1 / t, dampings)[0] * to_g / g_eff


two_magnon = 0.05 * K / L[0] * (L[0] / L)**2
ratio_magnon = naive_ratio(alpha + two_magnon)
ratio_lowM = naive_ratio(alpha0 + K / (L * np.array([0.95, 1.0])))
ratio_d = [naive_ratio(alpha0 + K / (t - x * nm)) for x in (0.4, 0.6)]
shift = [naive_ratio(alpha + 0.01 * alpha * e) - naive_ratio(alpha)
         for e in np.eye(2)]
ratio_noise = np.hypot(*shift)

print(f"magnetization M = {M/1e3:.0f} kA/m; mu0*M = {mu_0*M:.3f} T")
print(f"Lande factor = {gL:.1f}; gamma = {gamma/1e9:.1f} rad/(ns T)")
print(f"input g_eff = {g_eff*nm**2:.1f} nm^-2; alpha0 = {alpha0:.4f}")
print(f"exchange stiffness = {A*1e12:.0f} pJ/m")
print(f"conductivity = {sigma/1e6:.1f} MS/m")
print(f"sublayer thickness in simulation = {cell/nm:.2f} nm")
print("sweep frequencies =", (freqs / 1e9).tolist(), "GHz")
print(f"dead layer = {d/nm:.1f} nm")
print(f"pumping length K = {K/nm:.5f} nm")
for i in range(2):
    print(f"film {t[i]/nm:.0f} nm: live thickness = {L[i]/nm:.1f} nm")
    print(f"  simulated damping = {alpha[i]:.5f}")
    print(f"  formula damping = {alpha0+K/L[i]:.5f}")
    print(f"  resonance field at 10 GHz = {fields[i]*1e3:.2f} mT")
    print(f"  full linewidth at 10 GHz = {widths[i]*1e3:.2f} mT")
print(f"naive slope = {slope/nm:.5f} nm")
print(f"naive g = {g_naive*nm**2:.2f} nm^-2 = {g_naive:.3e} m^-2")
print(f"naive/true ratio, simulated = {g_naive/g_eff:.4f}")
print(f"naive/true ratio, formula = {ratio:.4f}")
print(f"first-order excess = {100*d*(1/t1+1/t2):.1f} percent")
print(f"naive intercept = {intercept:.5f}")
print(f"naive intercept, formula = {intercept_formula:.5f}")
print(f"live-thickness fit: g = {g_live*nm**2:.2f} nm^-2")
print(f"live-thickness fit: intercept = {intercept_live:.5f}")
print(f"4 and 10 nm films, 1 nm dead: ratio = {ratio_u:.4f}")
print(f"apparent M: thin {M_app[0]/1e3:.1f}, thick {M_app[1]/1e3:.1f} kA/m")
print(f"ratio with apparent M film by film = {g_each/g_eff:.4f}")
print(f"ratio with apparent M of thick film = {g_thick/g_eff:.4f}")
print(f"ratio with apparent M of thin film = {g_thin/g_eff:.4f}")
print(f"12 nm film: simulated damping = {alpha3:.5f}")
print(f"12 nm film: naive prediction = {alpha3_naive:.5f}")
print(f"12 nm film: live-thickness prediction = {alpha3_live:.5f}")
print(f"12 nm film: naive shortfall = {100*(1-alpha3_naive/alpha3):.1f} percent")
print(f"nonuniformity, 6 nm film, 10 GHz = {100*nonuniform:.3f} percent")
print(f"eddy-current damping, isolated 6 nm film = {alpha_eddy:.2e}")
print(f"ratio with 5 percent two-magnon term = {ratio_magnon:.3f}")
print(f"ratio with M 5 percent lower in thin film = {ratio_lowM:.3f}")
print(f"ratio for dead layer 0.4 nm = {ratio_d[0]:.3f}")
print(f"ratio for dead layer 0.6 nm = {ratio_d[1]:.3f}")
print(f"ratio uncertainty, 1 percent damping errors = {ratio_noise:.3f}")
print("all tests passed")
```

Running it gives:

```
magnetization M = 800 kA/m; mu0*M = 1.005 T
Lande factor = 2.1; gamma = 184.7 rad/(ns T)
input g_eff = 30.0 nm^-2; alpha0 = 0.0070
exchange stiffness = 10 pJ/m
conductivity = 3.0 MS/m
sublayer thickness in simulation = 0.25 nm
sweep frequencies = [8.0, 10.0, 12.0, 16.0] GHz
dead layer = 0.5 nm
pumping length K = 0.05812 nm
film 3 nm: live thickness = 2.5 nm
  simulated damping = 0.03025
  formula damping = 0.03025
  resonance field at 10 GHz = 104.31 mT
  full linewidth at 10 GHz = 20.58 mT
film 6 nm: live thickness = 5.5 nm
  simulated damping = 0.01757
  formula damping = 0.01757
  resonance field at 10 GHz = 104.31 mT
  full linewidth at 10 GHz = 11.95 mT
naive slope = 0.07609 nm
naive g = 39.28 nm^-2 = 3.928e+19 m^-2
naive/true ratio, simulated = 1.3092
naive/true ratio, formula = 1.3091
first-order excess = 25.0 percent
naive intercept = 0.00489
naive intercept, formula = 0.00489
live-thickness fit: g = 30.00 nm^-2
live-thickness fit: intercept = 0.00700
4 and 10 nm films, 1 nm dead: ratio = 1.4816
apparent M: thin 666.7, thick 733.3 kA/m
ratio with apparent M film by film = 1.0001
ratio with apparent M of thick film = 1.2001
ratio with apparent M of thin film = 1.0910
12 nm film: simulated damping = 0.01205
12 nm film: naive prediction = 0.01123
12 nm film: live-thickness prediction = 0.01205
12 nm film: naive shortfall = 6.9 percent
nonuniformity, 6 nm film, 10 GHz = 0.135 percent
eddy-current damping, isolated 6 nm film = 1.76e-06
ratio with 5 percent two-magnon term = 1.404
ratio with M 5 percent lower in thin film = 1.435
ratio for dead layer 0.4 nm = 1.236
ratio for dead layer 0.6 nm = 1.389
ratio uncertainty, 1 percent damping errors = 0.036
all tests passed
```
